# Why Phase Slips Let a Momentum-Conserving Rotor Chain Conduct Heat Normally: test program

```python
"""Why a chain of coupled rotors conducts heat normally.

Result under test: in H = sum p^2/2I + K sum [1 - cos r], r = difference of
neighbouring angles, phase slips (r crossing pi) destroy the conservation of
the wrapped stretch. The chain then has no stiffness and no long-wave sound,
and both angular momentum and energy diffuse. A contrast chain with the same
potential for |r| < pi/2 but no slips keeps its stretch, its sound and a
growing conductivity.

Reduced units: K = I = k_B = 1, lattice spacing 1, time in sqrt(I/K).
T: temperature; F: sum of bond torques V'(r); J: total heat current;
W: sum of wrapped stretches; kappa: heat conductivity.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.special import i0e, ive

TWO_PI = 2 * np.pi
SITES, CHAINS = 256, 64
STEP, STEPS_PER_SAMPLE = 0.125, 4
SAMPLE = STEP * STEPS_PER_SAMPLE
MODE = 2
WAVE = TWO_PI * MODE / SITES


def well_part(r, slips):
    """Argument of the cosine; the contrast chain has linear walls outside."""
    return r if slips else np.clip(r, -np.pi / 2, np.pi / 2)


def potential(r, slips):
    inner = well_part(r, slips)
    return 1 - np.cos(inner) + np.abs(r - inner)


def bond_statistics(T, slips):
    """Grid, density, <r^2> and heat capacity per site by quadrature."""
    edge = np.pi if slips else np.pi / 2 + 30 * T
    grid = np.linspace(-edge, edge, 40001)
    energy = potential(grid, slips)
    density = np.exp(-energy / T)
    density /= trapezoid(density, grid)
    mean = trapezoid(density * energy, grid)
    variance = trapezoid(density * (energy - mean) ** 2, grid)
    return (grid, density, trapezoid(density * grid**2, grid),
            0.5 + variance / T**2)


def crossing_rate(T):
    """Equilibrium rate, both directions, at which one bond crosses r = pi."""
    return np.sqrt(T / np.pi) * np.exp(-2 / T) / (np.pi * i0e(1 / T))


def simulate(T, slips, duration, seed):
    """Velocity-Verlet dynamics of many rings from exact equilibrium samples."""
    rng = np.random.default_rng(seed)
    grid, density, _, _ = bond_statistics(T, slips)
    cdf = cumulative_trapezoid(density, grid, initial=0)
    r = np.interp(rng.random((SITES, CHAINS)), cdf / cdf[-1], grid)
    r = r.astype(np.float32)
    p = rng.normal(0, np.sqrt(T), (SITES, CHAINS)).astype(np.float32)
    angle = WAVE * np.arange(SITES)
    waves = np.array([np.cos(angle), np.sin(angle)], dtype=np.float32)
    samples = int(round(duration / SAMPLE))
    out = {name: np.zeros((samples, CHAINS)) for name in "FJWPE"}
    out["pmode"] = np.zeros((samples, 2, CHAINS))
    out["emode"] = np.zeros((samples, 2, CHAINS))
    out["twist"] = r.sum(axis=0).astype(float)
    crossings = 0
    torque = np.sin(well_part(r, slips))

    def kick(dt):
        p[1:] += dt * (torque[1:] - torque[:-1])
        p[0] += dt * (torque[0] - torque[-1])

    for s in range(samples):
        if slips:
            r -= TWO_PI * np.rint(r / TWO_PI)
            old_cell = np.zeros_like(r)
        energy = 0.5 * p * p + potential(r, slips)
        out["F"][s] = torque.sum(axis=0)
        out["J"][s] = -0.5 * (torque * (p + np.roll(p, -1, axis=0))).sum(axis=0)
        out["W"][s] = r.sum(axis=0)
        out["P"][s] = p.sum(axis=0)
        out["E"][s] = energy.sum(axis=0)
        out["pmode"][s] = waves @ p
        out["emode"][s] = waves @ energy
        kick(STEP / 2)
        for j in range(STEPS_PER_SAMPLE):
            r[:-1] += STEP * (p[1:] - p[:-1])
            r[-1] += STEP * (p[0] - p[-1])
            if slips:
                cell = np.rint(r * (1 / TWO_PI))
                crossings += np.count_nonzero(cell != old_cell)
                old_cell = cell
            torque = np.sin(well_part(r, slips))
            kick(STEP if j < STEPS_PER_SAMPLE - 1 else STEP / 2)
    out["rate"] = crossings / (SITES * CHAINS * samples * SAMPLE)
    return out


def correlation(series, longest):
    """Time correlation of each column, for lags from 0 to longest."""
    n = len(series)
    spectrum = np.fft.rfft(series, 2 * n, axis=0)
    full = np.fft.irfft(np.abs(spectrum) ** 2, 2 * n, axis=0)
    lags = int(round(longest / SAMPLE)) + 1
    return full[:lags] / (n - np.arange(lags))[:, None]


def normalized(series, longest):
    flat = series.reshape(len(series), -1)
    c = correlation(flat, longest).mean(axis=1)
    return c / c[0]


def running_integral(series, longest):
    c = correlation(series, longest)
    return cumulative_trapezoid(c, dx=SAMPLE, axis=0, initial=0)


def at(time):
    return int(round(time / SAMPLE))


# --- energy continuity from the Hamiltonian of a small ring, symbolically
th = sp.symbols("th0:4", real=True)
mom = sp.symbols("p0:4", real=True)
bond = [th[(i + 1) % 4] - th[i] for i in range(4)]
site_energy = [mom[i]**2 / 2 + 1 - sp.cos(bond[i]) for i in range(4)]
ham = sum(site_energy)
change = sum(sp.diff(site_energy[1], th[i]) * sp.diff(ham, mom[i])
             - sp.diff(site_energy[1], mom[i]) * sp.diff(ham, th[i])
             for i in range(4))
current = [-mom[i] * sp.sin(bond[i - 1]) for i in range(4)]
assert sp.simplify(change - (current[1] - current[2])) == 0

# --- torque of a twisted chain: Fourier formula against transfer matrix
T_WARM, T_COLD = 0.7, 0.3


def twist_torque(T, bonds, twist):
    m = np.arange(1, 40)
    ratio = (ive(m, 1 / T) / i0e(1 / T)) ** bonds
    return (2 * T * np.sum(m * ratio * np.sin(m * twist))
            / (1 + 2 * np.sum(ratio * np.cos(m * twist))))


points = 256
phi = TWO_PI * np.arange(points) / points
weight = np.exp(np.cos(phi) / T_WARM)
transfer = np.exp(np.cos(phi[:, None] - phi[None, :]) / T_WARM) / points
for bonds in (4, 8):
    rest = np.linalg.matrix_power(transfer, bonds - 1)[:, 0]
    target = points // 4
    joint = weight * rest[(target - np.arange(points)) % points]
    direct = np.sum(np.sin(phi) * joint) / np.sum(joint)
    formula = twist_torque(T_WARM, bonds, phi[target])
    assert abs(direct - formula) < 1e-9

# --- cold limit of the crossing rate
cold_limit = np.sqrt(2) / np.pi * np.exp(-2 * 30)
assert abs(crossing_rate(1 / 30) / cold_limit - 1) < 0.01

# --- dynamics
DURATION = 2400
rotor = simulate(T_WARM, True, DURATION, 11)
wall = simulate(T_WARM, False, DURATION, 12)
cold = simulate(T_COLD, True, 800, 13)
_, _, _, heat_capacity = bond_statistics(T_WARM, True)
_, _, wall_r2, _ = bond_statistics(T_WARM, False)
_, cold_density, cold_w2, _ = bond_statistics(T_COLD, True)

momentum_drift = max(np.abs(x["P"] - x["P"][0]).max() for x in (rotor, wall))
energy_drift = max(np.abs(x["E"] / x["E"][0] - 1).max() for x in (rotor, wall))
assert momentum_drift < 0.02 and energy_drift < 0.01
stretch_drift = np.abs(wall["W"] - wall["W"][0]).max()
assert stretch_drift < 0.02

# stiffness: late mean torque against the twist imposed at the start
late = at(DURATION / 2)


def stiffness(run):
    mean_torque = run["F"][late:].mean(axis=0)
    return np.sum(mean_torque * run["twist"]) / np.sum(run["twist"] ** 2)


rotor_stiffness, wall_stiffness = stiffness(rotor), stiffness(wall)
wall_predicted = T_WARM / wall_r2
assert abs(rotor_stiffness) < 0.08
assert abs(wall_stiffness / wall_predicted - 1) < 0.05
sound = np.sqrt(wall_predicted)

# phase slips: crossing rate and loss of the wrapped stretch
assert abs(rotor["rate"] / crossing_rate(T_WARM) - 1) < 0.05
assert abs(cold["rate"] / crossing_rate(T_COLD) - 1) < 0.20
memory_warm = normalized(rotor["W"], 150)
memory_cold = normalized(cold["W"], 150)
assert abs(memory_warm[at(150)]) < 0.1
assert memory_cold[at(30)] > memory_warm[at(30)] + 0.2

# cold chain: slow torque is carried by the wrapped stretch
window = slice(at(10), at(40))
cold_b = np.sqrt(correlation(cold["F"], 40)[window].mean()
                 / correlation(cold["W"], 40)[window].mean())
cold_b_predicted = T_COLD * (1 - TWO_PI * cold_density[-1]) / cold_w2
assert abs(cold_b / cold_b_predicted - 1) < 0.20

# Green-Kubo integrals, used only before signals can wrap around the ring
EARLY, PLATEAU, LAST = 40, 80, 150
assert 2 * sound * LAST < SITES


def conductivity(run):
    k = running_integral(run["J"], LAST) / (SITES * T_WARM**2)
    tail = k[at(LAST)] - k[at(EARLY)]
    error = k.std(axis=1, ddof=1) / np.sqrt(CHAINS)
    return (k.mean(axis=1), error, tail.mean(),
            tail.std(ddof=1) / np.sqrt(CHAINS))


k_rotor, k_rotor_err, tail_rotor, tail_rotor_err = conductivity(rotor)
k_wall, k_wall_err, tail_wall, tail_wall_err = conductivity(wall)
assert abs(tail_rotor) < 3 * tail_rotor_err + 0.1 * k_rotor[at(EARLY)]
assert tail_wall > 3 * tail_wall_err
assert tail_wall - tail_rotor > 3 * np.hypot(tail_wall_err, tail_rotor_err)

# long waves: diffusion predicted from the integrals, decay seen directly
kappa = k_rotor[at(PLATEAU)]
diff_energy = kappa / heat_capacity
diff_momentum = (running_integral(rotor["F"], PLATEAU)[-1].mean()
                 / (SITES * T_WARM))
lag = SAMPLE * np.arange(at(120) + 1)
seen_p = normalized(rotor["pmode"], 120)
seen_e = normalized(rotor["emode"], 120)
law_p = np.exp(-diff_momentum * WAVE**2 * lag)
law_e = np.exp(-diff_energy * WAVE**2 * lag)
gap_p, gap_e = np.abs(seen_p - law_p).max(), np.abs(seen_e - law_e).max()
assert gap_p < 0.15 and gap_e < 0.15
wall_p = normalized(wall["pmode"], 120)
assert wall_p.min() < -0.4 and seen_p.min() > -0.15

# --- worked example in eV, angstrom and ps
K_EV, ROT_EV, A_ANG = 0.04, 2.0e-5, 5.0
KB = const.k / const.e
HBAR = const.hbar / const.e * 1e12
omega = np.sqrt(2 * ROT_EV * K_EV) / HBAR
kT = T_WARM * K_EV
chain_kappa = KB * omega * A_ANG * kappa
si_kappa = chain_kappa / A_ANG**2 * const.e * 1e12 * 1e10
quantum = (2 * HBAR * omega / kT) ** 2 / 24
assert quantum < 0.01

print(f"coupling K = {K_EV:.3f} eV, hbar^2/2I = {ROT_EV:.1e} eV")
print(f"spacing a = {A_ANG:.1f} angstrom, area per chain = {A_ANG**2:.0f} angstrom^2")
print(f"kT = {kT:.4f} eV, temperature = {kT / KB:.1f} K, kT/K = {T_WARM}")
print(f"frequency sqrt(K/I) = {omega:.4f} rad/ps, quantum = {HBAR*omega:.3e} eV")
print(f"quantum correction to harmonic heat capacity, (2 hbar w/kT)^2/24 = {quantum:.2e}")
print(f"ring: {SITES} sites, {CHAINS} rings, reduced time {DURATION}, step {STEP}")
print(f"largest drift: momentum {momentum_drift:.1e}, energy (relative) {energy_drift:.1e}")
print(f"contrast chain: largest drift of total stretch {stretch_drift:.1e} rad")
for bonds in (4, 16, 64):
    value = K_EV * twist_torque(T_WARM, bonds, np.pi / 2)
    print(f"torque at twist pi/2, {bonds} bonds = {value:.3e} eV/rad")
print(f"stiffness, rotor chain (reduced) = {rotor_stiffness:.4f}")
print(f"stiffness, contrast chain: dynamics {wall_stiffness:.4f}, T/<r^2> {wall_predicted:.4f}")
print(f"contrast chain sound speed = {sound:.3f} sites per reduced time")
print(f"crossings per bond, kT/K=0.7: dynamics {rotor['rate']:.5f}, formula {crossing_rate(T_WARM):.5f} (reduced)")
print(f"crossings per bond, kT/K=0.3: dynamics {cold['rate']:.2e}, formula {crossing_rate(T_COLD):.2e} (reduced)")
for T in (T_WARM, T_COLD, 0.1):
    rate = crossing_rate(T)
    print(f"kT/K={T}: crossing rate {rate*omega:.3e} /ps, a*sqrt(K/I)/rate = {A_ANG/rate:.3e} angstrom")
for time in (10, 30, 150):
    print(f"memory of W at reduced time {time}: warm {memory_warm[at(time)]:.3f}, cold {memory_cold[at(time)]:.3f}")
print(f"cold torque per wrapped stretch: dynamics {cold_b:.3f}, formula {cold_b_predicted:.3f} (reduced)")
for time in (10, 20, EARLY, PLATEAU, LAST):
    i = at(time)
    print(f"kappa to time {time}: rotor {k_rotor[i]:.2f} +- {k_rotor_err[i]:.2f}, contrast {k_wall[i]:.2f} +- {k_wall_err[i]:.2f} (reduced)")
print(f"kappa gained from time {EARLY} to {LAST}, rotor = {tail_rotor:.2f} +- {tail_rotor_err:.2f}")
print(f"kappa gained from time {EARLY} to {LAST}, contrast = {tail_wall:.2f} +- {tail_wall_err:.2f}")
print(f"heat capacity per rotor = {heat_capacity:.4f} k_B")
print(f"reduced diffusivities: energy {diff_energy:.3f}, momentum {diff_momentum:.3f}")
print(f"test wave: wavelength {SITES // MODE} sites, k = {WAVE:.4f} per site")
for time in (40, 80, 120):
    i = at(time)
    print(f"time {time}: energy wave {seen_e[i]:.3f} (law {law_e[i]:.3f}), momentum wave {seen_p[i]:.3f} (law {law_p[i]:.3f})")
print(f"largest gap from diffusion law: energy {gap_e:.3f}, momentum {gap_p:.3f}")
print(f"lowest momentum-wave correlation: rotor {seen_p.min():.3f}, contrast {wall_p.min():.3f}")
print(f"conductivity of one chain = {chain_kappa:.2e} eV angstrom/(ps K)")
print(f"conductivity of a bundle of uncoupled chains = {si_kappa:.3f} W/(m K)")
print(f"energy diffusivity = {diff_energy * omega * A_ANG**2:.1f} angstrom^2/ps")
print(f"momentum diffusivity = {diff_momentum * omega * A_ANG**2:.1f} angstrom^2/ps")
print("all good")
```

Printed output:

```
coupling K = 0.040 eV, hbar^2/2I = 2.0e-05 eV
spacing a = 5.0 angstrom, area per chain = 25 angstrom^2
kT = 0.0280 eV, temperature = 324.9 K, kT/K = 0.7
frequency sqrt(K/I) = 1.9217 rad/ps, quantum = 1.265e-03 eV
quantum correction to harmonic heat capacity, (2 hbar w/kT)^2/24 = 3.40e-04
ring: 256 sites, 64 rings, reduced time 2400, step 0.125
largest drift: momentum 2.4e-04, energy (relative) 1.5e-03
contrast chain: largest drift of total stretch 1.9e-04 rad
torque at twist pi/2, 4 bonds = 6.265e-03 eV/rad
torque at twist pi/2, 16 bonds = 8.684e-06 eV/rad
torque at twist pi/2, 64 bonds = 3.238e-17 eV/rad
stiffness, rotor chain (reduced) = -0.0030
stiffness, contrast chain: dynamics 0.5536, T/<r^2> 0.5533
contrast chain sound speed = 0.744 sites per reduced time
crossings per bond, kT/K=0.7: dynamics 0.02258, formula 0.02280 (reduced)
crossings per bond, kT/K=0.3: dynamics 5.69e-04, formula 5.47e-04 (reduced)
kT/K=0.7: crossing rate 4.382e-02 /ps, a*sqrt(K/I)/rate = 2.193e+02 angstrom
kT/K=0.3: crossing rate 1.051e-03 /ps, a*sqrt(K/I)/rate = 9.145e+03 angstrom
kT/K=0.1: crossing rate 1.760e-09 /ps, a*sqrt(K/I)/rate = 5.460e+09 angstrom
memory of W at reduced time 10: warm -0.006, cold 0.792
memory of W at reduced time 30: warm -0.006, cold 0.541
memory of W at reduced time 150: warm 0.003, cold 0.097
cold torque per wrapped stretch: dynamics 0.816, formula 0.789 (reduced)
kappa to time 10: rotor 1.14 +- 0.02, contrast 2.52 +- 0.08 (reduced)
kappa to time 20: rotor 1.46 +- 0.03, contrast 4.43 +- 0.15 (reduced)
kappa to time 40: rotor 1.66 +- 0.05, contrast 7.25 +- 0.30 (reduced)
kappa to time 80: rotor 1.72 +- 0.08, contrast 10.86 +- 0.58 (reduced)
kappa to time 150: rotor 1.67 +- 0.12, contrast 14.41 +- 1.04 (reduced)
kappa gained from time 40 to 150, rotor = 0.00 +- 0.09
kappa gained from time 40 to 150, contrast = 7.16 +- 0.76
heat capacity per rotor = 1.0334 k_B
reduced diffusivities: energy 1.666, momentum 1.163
test wave: wavelength 128 sites, k = 0.0491 per site
time 40: energy wave 0.889 (law 0.852), momentum wave 0.895 (law 0.894)
time 80: energy wave 0.763 (law 0.725), momentum wave 0.809 (law 0.799)
time 120: energy wave 0.652 (law 0.618), momentum wave 0.735 (law 0.714)
largest gap from diffusion law: energy 0.038, momentum 0.021
lowest momentum-wave correlation: rotor 0.735, contrast -0.981
conductivity of one chain = 1.43e-03 eV angstrom/(ps K)
conductivity of a bundle of uncoupled chains = 0.091 W/(m K)
energy diffusivity = 80.0 angstrom^2/ps
momentum diffusivity = 55.9 angstrom^2/ps
all good
```
